# Choosing Insulator Thickness in Contact Calculations: Barrier Height Versus Contact Resistance: verification in Python

```python
"""Metal-insulator-semiconductor contact: joint electrostatics and tunnelling.
Result under test: the insulator thickness t minimizing contact resistance rho
is strictly smaller than the thickness minimizing the barrier phi.
Energies are in eV from the Fermi level, lengths in nm, masses in electron masses.
zeta: bulk conduction edge; ideal: unpinned barrier; neutral: barrier at neutrality.
migs, resid: metal-induced and residual state densities in 1/(eV nm^2).
gap: dipole length divided by its permittivity; offset: insulator band offset.
Gaussian e^2 is represented by E2 in eV nm. Transmission is WKB in the main
model and is compared with direct matching of Schroedinger waves.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18
E2 = sc.e / (4*np.pi*sc.epsilon_0) * 1e9
QUANTUM = sc.e**2 / sc.hbar
X, W = np.polynomial.legendre.leggauss(60)
X, W = (X + 1)/2, W/2


def contact(**changes):
    p = dict(temp=300.0, doping=2e-4, m_s=0.3, eps_s=12.0, m_i=0.3,
             eps_i=10.0, offset=1.0, ideal=0.15, neutral=0.55,
             migs=4.0, resid=0.02, gap=0.1)
    p.update(changes)
    c = SimpleNamespace(**p)
    c.kT = sc.k*c.temp/sc.e
    c.nc = 2*(c.m_s*c.kT/(2*np.pi*HB2))**1.5
    c.zeta = c.kT*np.log(c.nc/c.doping)
    return c


def band_slope(c, v):
    q = v + c.kT*np.expm1(-v/c.kT)
    return np.sqrt(8*np.pi*E2*c.doping/c.eps_s*np.maximum(q, 0))


def edges(c, t, phi):
    fraction = (t/c.eps_i)/(c.gap + t/c.eps_i)
    u_s = phi + c.offset
    return u_s - fraction*(phi - c.ideal), u_s


def layer_action(c, energy, t, phi):
    u_m, u_s = edges(c, t, phi)
    a, b = np.sqrt(u_s - energy), np.sqrt(u_m - energy)
    return t*np.sqrt(2*c.m_i/HB2)*2/3*(a*a + a*b + b*b)/(a + b)


def state_density(c, t, phi):
    return c.resid + c.migs*np.exp(-2*layer_action(c, 0.0, t, phi))


def barrier(c, t):
    def balance(phi):
        n_s = c.eps_s*band_slope(c, phi - c.zeta)/(4*np.pi*E2)
        sheet = state_density(c, t, phi)*(phi - c.neutral) + n_s
        return phi - c.ideal + 4*np.pi*E2*(c.gap + t/c.eps_i)*sheet
    return brentq(balance, c.zeta, c.neutral, xtol=1e-14, rtol=1e-13)


def total_action(c, energy, t, phi):
    depth = np.maximum(phi - energy, 0)[:, None]
    u = energy[:, None] + depth*X**2
    integrand = 2*X**2*depth**1.5*np.sqrt(2*c.m_s/HB2)
    depletion = np.sum(W*integrand/band_slope(c, u - c.zeta), axis=1)
    return layer_action(c, energy, t, phi) + depletion


def energy_rule(c, phi):
    low, high = phi - c.zeta, 20*c.kT
    return (np.r_[c.zeta + low*X, phi + high*X], np.r_[low*W, high*W])


def integrate_resistance(c, energy, weight, transmission):
    fermi = 1/(1 + np.exp(energy/c.kT))
    g = QUANTUM*c.m_s/(2*np.pi**2*HB2)*np.sum(weight*transmission*fermi)
    assert np.isfinite(g) and g > 0
    return 1e-14/g


def resistance(c, t, phi=None):
    phi = barrier(c, t) if phi is None else phi
    energy, weight = energy_rule(c, phi)
    return integrate_resistance(c, energy, weight,
                                np.exp(-2*total_action(c, energy, t, phi)))


def minimum(function, grid):
    values = np.array([function(t) for t in grid])
    i = int(np.argmin(values))
    if i == 0:
        return grid[0]
    assert i < len(grid) - 1, "minimum is outside the scan"
    return minimize_scalar(function, bounds=(grid[i-1], grid[i+1]),
                           method="bounded", options={"xatol": 1e-7}).x


def match_waves(energy, widths, heights, masses, right_height, right_mass):
    """Metal band bottom is -5 eV; return transmission and surface density."""
    energy = np.asarray(energy, dtype=float)
    k_r = np.sqrt(2*right_mass*(energy - right_height)/HB2 + 0j)
    psi = np.ones_like(k_r)
    flux = 1j*k_r/right_mass
    surface = psi.copy()
    for d, u, m in zip(widths[::-1], heights[::-1], masses[::-1]):
        k = np.sqrt(2*m*(energy - u)/HB2 + 0j)
        cosine, sine = np.cos(k*d), np.sin(k*d)
        psi, flux = psi*cosine - flux*m/k*sine, flux*cosine + psi*k/m*sine
    k_l = np.sqrt(2*(energy + 5)/HB2)
    incident = (psi + flux/(1j*k_l))/2
    density = np.abs(surface/incident)**2
    return np.real(k_r)/right_mass/k_l*density, density


def insulator_slices(c, t, phi, count=30):
    u_m, u_s = edges(c, t, phi)
    x = (np.arange(count) + 0.5)/count
    return np.full(count, t/count), u_m + (u_s-u_m)*x, np.full(count, c.m_i)


def matched_resistance(c, t):
    phi = barrier(c, t)
    d, u, m = insulator_slices(c, t, phi)
    count, length = 300, 120.0
    z = (np.arange(count) + 0.5)*length/count
    bend = solve_ivp(lambda _, v: -band_slope(c, v), (0, length),
                     [phi-c.zeta], t_eval=z, rtol=1e-7, atol=1e-10).y[0]
    energy, weight = energy_rule(c, phi)
    trans, _ = match_waves(energy, np.r_[d, np.full(count, length/count)],
                           np.r_[u, c.zeta+bend],
                           np.r_[m, np.full(count, c.m_s)], c.zeta, c.m_s)
    return integrate_resistance(c, energy, weight, trans)


base = contact()
grid = np.arange(0, 4.01, 0.05)
t_phi = minimum(lambda t: barrier(base, t), grid)
t_rho = minimum(lambda t: np.log(resistance(base, t)), grid)
phi_min, phi_opt = barrier(base, t_phi), barrier(base, t_rho)
rho_phi, rho_opt = resistance(base, t_phi), resistance(base, t_rho)

# Solve the semiconductor field as a boundary-value problem.
poisson_errors = []
for t in (0.4, t_phi):
    def equation(z, y):
        charge = 1 - np.exp(np.clip(-y[0]/base.kT, -50, 50))
        return np.vstack((y[1], 4*np.pi*E2*base.doping/base.eps_s*charge))

    def boundary(left, right):
        phi = left[0] + base.zeta
        insulator = (phi-base.ideal)/(base.gap+t/base.eps_i)
        sheet = state_density(base, t, phi)*(phi-base.neutral)
        return np.array([base.eps_s*left[1]-insulator-4*np.pi*E2*sheet,
                         right[0]])
    z = np.linspace(0, 180, 300)
    guess = np.vstack((0.15*np.exp(-z/15), -0.01*np.exp(-z/15)))
    solution = solve_bvp(equation, boundary, z, guess, tol=1e-5, max_nodes=10000)
    assert solution.success
    poisson_errors.append(abs(solution.y[0, 0]+base.zeta-barrier(base, t)))
assert max(poisson_errors) < 1e-4

# Obtain conductance from a three-dimensional momentum integral at finite bias.
def momentum_current(t, phi, bias):
    c2 = HB2/(2*base.m_s)
    kz_max = np.sqrt((phi+20*base.kT-base.zeta)/c2)
    kp_max = np.sqrt(20*base.kT/c2)
    kz = (np.arange(1500)+0.5)*kz_max/1500
    kp = (np.arange(400)+0.5)*kp_max/400
    ez = base.zeta+c2*kz**2
    energy = ez[:, None]+c2*kp[None, :]**2
    difference = 1/(1+np.exp(energy/base.kT))-1/(1+np.exp((energy+bias)/base.kT))
    trans = np.exp(-2*total_action(base, ez, t, phi+bias/2))
    measure = 2/(2*np.pi)**3*2*np.pi*kp[None, :]*2*c2*kz[:, None]
    return np.sum(measure*trans[:, None]*difference)*kz_max/1500*kp_max/400

bias = 1e-3
g_direct = QUANTUM*(momentum_current(t_rho, phi_opt, bias)
                    - momentum_current(t_rho, phi_opt, -bias))/(2*bias)
conductance_error = abs(g_direct*rho_opt*1e14-1)
assert conductance_error < 4e-3

# Directly match an evanescent metal state to test its decay in the insulator.
test_phi = 0.2
def surface_density(t):
    d, u, m = insulator_slices(base, t, test_phi)
    return match_waves([0.0], d, u, m, test_phi, base.m_s)[1][0]
decay_wave = surface_density(1.2)/surface_density(0.8)
decay_wkb = np.exp(-2*(layer_action(base, 0, 1.2, test_phi)
                       - layer_action(base, 0, 0.8, test_phi)))
assert abs(decay_wave/decay_wkb-1) < 0.05
prefactor = (surface_density(0.8)/surface_density(0.0)
             / np.exp(-2*layer_action(base, 0, 0.8, test_phi)))
shifted = contact(migs=base.migs*prefactor)
t_shifted = minimum(lambda t: np.log(resistance(shifted, t)), grid)
t_phi_shifted = minimum(lambda t: barrier(shifted, t), grid)
assert t_shifted < t_phi_shifted

# Repeat the resistance optimization with full wave matching.
t_wave = minimum(lambda t: np.log(matched_resistance(base, t)),
                 np.arange(0.3, 1.71, 0.1))
wave_opt = matched_resistance(base, t_wave)
wave_bare = matched_resistance(base, 0.0)
wave_penalty = matched_resistance(base, t_phi)/wave_opt
assert abs(t_wave-t_rho) < 0.08 and t_wave < t_phi
assert 1/3 < wave_opt/rho_opt < 3
assert abs(wave_penalty/(rho_phi/rho_opt)-1) < 0.3

# Freeze the barrier to isolate the cost of thickness at its minimum.
h = 1e-3
total_slope = np.log(resistance(base, t_phi+h)/resistance(base, t_phi-h))/(2*h)
frozen_slope = np.log(resistance(base, t_phi+h, phi_min)
                      / resistance(base, t_phi-h, phi_min))/(2*h)
assert total_slope > 0 and abs(total_slope/frozen_slope-1) < 0.02
gain_slope = -(barrier(base, t_rho+h)-barrier(base, t_rho-h))/(2*h*base.kT)
cost_slope = 2*(layer_action(base, barrier(base, t_rho+h), t_rho+h,
                             barrier(base, t_rho+h))
                - layer_action(base, barrier(base, t_rho-h), t_rho-h,
                               barrier(base, t_rho-h)))/(2*h)
assert abs(gain_slope/cost_slope-1) < 0.1

# Vary the physics and compare the two independently located minima.
cases = [("base", base), ("resid 5e12", contact(resid=0.05)),
         ("offset 2 eV", contact(offset=2.0)), ("400 K", contact(temp=400.0)),
         ("N 5e17, resid 5e12", contact(doping=5e-4, resid=0.05))]
case_rows = []
for name, c in cases:
    tb = minimum(lambda t: barrier(c, t), grid)
    tr = minimum(lambda t: np.log(resistance(c, t)), grid)
    rb = resistance(c, tb)
    assert 0 < tr < tb
    assert all(resistance(c, t) > rb for t in grid[grid > tb+1e-4])
    case_rows.append((name, tr, tb, rb/resistance(c, tr)))
clean = contact(resid=0.0)
clean_barriers = np.array([barrier(clean, t) for t in np.linspace(0, 6, 121)])
assert np.all(np.diff(clean_barriers) < 0)
t_clean = minimum(lambda t: np.log(resistance(clean, t)), grid)
assert t_clean > 0
weak = contact(neutral=0.21)
assert minimum(lambda t: np.log(resistance(weak, t)), grid) == 0

# Test the analytic depinning estimate against direct minimization.
r = np.sqrt(base.offset/(base.offset+base.ideal))
span = base.neutral-base.ideal
gamma = (1+np.sqrt(1-4*r*base.kT/span))/2
decay = 2*np.sqrt(2*base.m_i*(base.offset+base.ideal)/HB2)
t_reduced = 0.8
for _ in range(60):
    strength = 4*np.pi*E2*base.migs*(base.gap+t_reduced/base.eps_i)
    t_reduced = np.log(strength*gamma/(1-gamma))/decay
def reduced_cost(x, difference=span):
    return -difference/base.kT/(1+strength*np.exp(-x))+r*x
x_numeric = minimize_scalar(reduced_cost, bounds=(np.log(strength), 12),
                            method="bounded", options={"xatol": 1e-8}).x
assert abs(x_numeric/decay-t_reduced) < 1e-5
x_scan = np.linspace(0, 12, 6001)
assert np.all(np.diff(reduced_cost(x_scan, 3.9*r*base.kT)) > 0)
assert np.any(np.diff(reduced_cost(x_scan, 4.1*r*base.kT)) < 0)
assert abs(t_reduced/t_rho-1) < 0.2

print(f"temperature = {base.temp:.0f} K; kT = {base.kT:.6f} eV")
print(f"doping = {base.doping*1e21:.2e} cm^-3; N/Nc = {base.doping/base.nc:.4f}")
print(f"normal masses: semiconductor {base.m_s:.2f}, insulator {base.m_i:.2f} m")
print(f"permittivities: semiconductor {base.eps_s:.1f}, insulator {base.eps_i:.1f}")
print(f"bulk edge zeta = {base.zeta:.5f} eV; offset = {base.offset:.2f} eV")
print(f"ideal barrier = {base.ideal:.2f} eV; neutral barrier = {base.neutral:.2f} eV")
print(f"metal-induced density = {base.migs*1e14:.2e} eV^-1 cm^-2")
print(f"residual density = {base.resid*1e14:.2e} eV^-1 cm^-2")
print(f"reduced dipole length = {base.gap:.2f} nm; metal band depth = 5 eV")
print("t (nm), barrier (eV), 2*layer action at barrier top, rho (ohm cm^2)")
for t in (0.0, 0.2, 0.4, 0.6, t_rho, 1.0, t_phi, 2.0):
    phi = barrier(base, t)
    print(f"{t:.4f}, {phi:.5f}, {2*layer_action(base, phi, t, phi):.4f}, "
          f"{resistance(base, t):.5e}")
print(f"resistance optimum t = {t_rho:.4f} nm = {10*t_rho:.3f} angstrom")
print(f"barrier optimum t = {t_phi:.4f} nm = {10*t_phi:.3f} angstrom")
print(f"resistance penalty at barrier optimum = {rho_phi/rho_opt:.4f}")
print(f"bare/optimum resistance, WKB = {resistance(base, 0)/rho_opt:.4e}")
print(f"slopes at optimum: gain {gain_slope:.4f}, cost {cost_slope:.4f} nm^-1")
print(f"log-resistance slope at barrier minimum = {total_slope:.4f} nm^-1")
print(f"same slope with frozen barrier = {frozen_slope:.4f} nm^-1")
print(f"wave-matching optimum t = {t_wave:.4f} nm; rho = {wave_opt:.5e} ohm cm^2")
print(f"wave-matching penalty = {wave_penalty:.4f}")
print(f"wave-matching bare/optimum resistance = {wave_bare/wave_opt:.4e}")
print(f"reduced estimate t = {t_reduced:.4f} nm; gamma = {gamma:.5f}; r = {r:.5f}")
print(f"minimum pinning span for reduced optimum = {4*r*base.kT:.5f} eV")
print(f"no residual states: resistance optimum t = {t_clean:.4f} nm")
print(f"no residual states: barrier at 6 nm = {clean_barriers[-1]:.5f} eV")
print(f"surface-density decay 0.8 to 1.2 nm: wave {decay_wave:.5f}, WKB {decay_wkb:.5f}")
print(f"density prefactor of a single Fermi-level state with zero in-plane momentum, relative to the bare surface at the same fixed barrier, at 0.8 nm = {prefactor:.4f}")
print(f"metal-induced density scaled by that single-state prefactor, without an in-plane sum: resistance t {t_shifted:.4f}, barrier t {t_phi_shifted:.4f} nm")
print(f"largest Poisson barrier difference = {max(poisson_errors):.2e} eV")
print(f"relative conductance difference = {conductance_error:.2e}")
print("case: resistance t (nm), barrier t (nm), resistance penalty")
for name, tr, tb, penalty in case_rows:
    print(f"{name}: {tr:.4f}, {tb:.4f}, {penalty:.4f}")
print("all good")
```

Output:

```
temperature = 300 K; kT = 0.025852 eV
doping = 2.00e+17 cm^-3; N/Nc = 0.0485
normal masses: semiconductor 0.30, insulator 0.30 m
permittivities: semiconductor 12.0, insulator 10.0
bulk edge zeta = 0.07823 eV; offset = 1.00 eV
ideal barrier = 0.15 eV; neutral barrier = 0.55 eV
metal-induced density = 4.00e+14 eV^-1 cm^-2
residual density = 2.00e+12 eV^-1 cm^-2
reduced dipole length = 0.10 nm; metal band depth = 5 eV
t (nm), barrier (eV), 2*layer action at barrier top, rho (ohm cm^2)
0.0000, 0.49942, 0.0000, 6.44220e-01
0.2000, 0.42437, 1.1095, 1.18337e-01
0.4000, 0.32172, 2.2171, 7.83946e-03
0.6000, 0.23816, 3.3393, 1.10020e-03
0.7866, 0.19471, 4.3926, 6.44820e-04
1.0000, 0.17416, 5.5952, 1.01612e-03
1.4357, 0.16682, 8.0372, 8.82846e-03
2.0000, 0.16880, 11.1890, 2.16325e-01
resistance optimum t = 0.7866 nm = 7.866 angstrom
barrier optimum t = 1.4357 nm = 14.357 angstrom
resistance penalty at barrier optimum = 13.6914
bare/optimum resistance, WKB = 9.9907e+02
slopes at optimum: gain 6.0017, cost 5.6448 nm^-1
log-resistance slope at barrier minimum = 5.5513 nm^-1
same slope with frozen barrier = 5.5513 nm^-1
wave-matching optimum t = 0.7909 nm; rho = 6.75326e-04 ohm cm^2
wave-matching penalty = 13.1587
wave-matching bare/optimum resistance = 2.3063e+03
reduced estimate t = 0.8782 nm; gamma = 0.93558; r = 0.93250
minimum pinning span for reduced optimum = 0.09643 eV
no residual states: resistance optimum t = 0.8220 nm
no residual states: barrier at 6 nm = 0.12004 eV
surface-density decay 0.8 to 1.2 nm: wave 0.08719, WKB 0.08717
density prefactor of a single Fermi-level state with zero in-plane momentum, relative to the bare surface at the same fixed barrier, at 0.8 nm = 1.2689
metal-induced density scaled by that single-state prefactor, without an in-plane sum: resistance t 0.8288, barrier t 1.4785 nm
largest Poisson barrier difference = 6.51e-06 eV
relative conductance difference = 7.62e-04
case: resistance t (nm), barrier t (nm), resistance penalty
base: 0.7866, 1.4357, 13.6914
resid 5e12: 0.7397, 1.1838, 5.0461
offset 2 eV: 0.5655, 1.0687, 19.0911
400 K: 0.7118, 1.3731, 13.8317
N 5e17, resid 5e12: 0.7411, 1.2415, 6.6382
all good
```
